# Largest Usable Field in a Berry-Phase Finite-Field Calculation

## Problem

The polarization of an insulator in a static field is to be calculated with a Berry-phase functional. The gap is 3 eV, the period along the field is 0.4 nm, and ten k-points sample the full Brillouin zone along the field.

(a) Estimate the largest field at which the calculation can be used.

(b) Find the field at which the calculation actually loses its solution, first for flat bands and then for a chain with dispersive bands. How much margin does the estimate leave?

(c) What happens when the k-mesh is refined at fixed field, and does a stable calculation mean that a real crystal would survive the field?

## Conventions and the functional

The algebra uses atomic units, $e=\hbar=1$, so the electron has charge $-1$. The field $\mathcal E$ points along $+x$, parallel to a lattice vector of length $a$. The ions are fixed and there is one occupied band per spin. The mesh is

$$k_j=\frac{2\pi j}{Na},\qquad j=0,\dots,N-1,$$

where $N$ counts points before any reduction by symmetry.

An electron at $x$ has potential energy $+\mathcal E x$ in this field. In an infinite crystal the operator $x$ is unbounded and is not periodic, so its mean is replaced by the centre of charge obtained from the cell-periodic functions $u_j$:

$$\bar x=\frac{a\varphi}{2\pi},\qquad
\varphi=-\,\mathrm{Im}\sum_j\ln\langle u_j|u_{j+1}\rangle .$$

The last overlap contains $u_N$, which belongs to the same Bloch function as $u_0$. Since $k_N=k_0+2\pi/a$, this requires $u_N(x)=e^{-2\pi ix/a}u_0(x)$. Every $u_j$ then appears once as a bra and once as a ket, so arbitrary phases of the $u_j$ cancel in the sum, up to multiples of $2\pi$. The same closing rule applies to the empty states used below, so their coefficients obey $c_N=c_0$.

A localized orbital at $x_0$ confirms the sign. Its cell-periodic function carries the phase $e^{-ikx_0}$, so each of the $N$ overlaps has phase $-2\pi x_0/(Na)$. The sum gives $\varphi=2\pi x_0/a$, hence $\bar x=x_0$.

Per cell and per spin, the functional to be made stationary is

$$F=\frac1N\sum_j\langle u_j|H_j|u_j\rangle+\frac{\mathcal E a}{2\pi}\varphi .$$

The phase is defined up to multiples of $2\pi$; its branch is fixed by continuity from zero field.

## (a) The estimate

Move an electron from the valence band to the conduction band and displace it by a distance $\ell$ against the field. The energy changes by about

$$E_g-\mathcal E\ell .$$

In an infinite crystal $\ell$ can be as large as one likes, so this change becomes negative for any non-zero field. The insulating state in a field is therefore not a ground state. At best it is a long-lived state, and the calculation must find it as a local minimum of $F$.

A finite mesh is what makes this possible. Bloch functions at the points $k_j$ repeat after $N$ cells, because $e^{ik_jNa}=1$. The calculation thus describes a ring of length

$$L=Na .$$

No displacement on the ring exceeds $L$. If even this largest conceivable displacement gains less than the gap, the transfer is not favourable. The estimate follows from $\mathcal E L=E_g$, or, with the charge restored,

$$\boxed{\mathcal E_{\rm rule}=\frac{E_g}{eNa}} .$$

For the given numbers,

$$L=10\times0.4\ {\rm nm}=4.0\ {\rm nm},\qquad
\mathcal E_{\rm rule}=\frac{3\ {\rm V}}{4.0\ {\rm nm}}=0.75\ {\rm V/nm}.$$

This is $7.5\times10^8$ V/m, or 7.5 MV/cm. The drop in potential energy is 0.30 eV across one period and 3 eV across the ring.

The argument suggests how the limit scales with $E_g$, $N$ and $a$, but it does not give the numerical factor, which can itself depend on the bands and the mesh. Finding it requires the stability of $F$ itself.

## (b) Where the local minimum disappears

### Second variation

Let $v_j$ be the empty state orthogonal to $u_j$ in a two-band model. Apart from an overall phase, on which $F$ does not depend, every nearby normalized state has the form

$$\tilde u_j=\frac{u_j+c_jv_j}{\sqrt{1+|c_j|^2}},$$

with small complex $c_j$. Write $h^{uv}_j=\langle u_j|H_j|v_j\rangle$, and similarly for the other elements. Since $1/(1+|c_j|^2)\simeq1-|c_j|^2$, the band energy to second order is

$$\langle\tilde u_j|H_j|\tilde u_j\rangle\simeq h_j^{uu}+2\,\mathrm{Re}(c_jh_j^{uv})+|c_j|^2(h_j^{vv}-h_j^{uu}).$$

For the phase, let $S_j=\langle u_j|u_{j+1}\rangle$ and define

$$b_j=\frac{\langle u_j|v_{j+1}\rangle}{S_j},\quad
d_j=\frac{\langle v_j|u_{j+1}\rangle}{S_j},\quad
g_j=\frac{\langle v_j|v_{j+1}\rangle}{S_j}.$$

Apart from real positive normalization factors, which do not affect the phase, the new overlap is

$$S_j\left[1+b_jc_{j+1}+d_jc_j^*+g_jc_j^*c_{j+1}\right].$$

Using $\ln(1+y)\simeq y-y^2/2$ and collecting orders gives the first variation

$$NF_1=\sum_j2\,\mathrm{Re}(c_jh_j^{uv})-\frac{\mathcal E L}{2\pi}\,\mathrm{Im}\sum_j(b_jc_{j+1}+d_jc_j^*)$$

and the second variation

$$NF_2=\sum_j|c_j|^2(h_j^{vv}-h_j^{uu})-\frac{\mathcal E L}{2\pi}\,\mathrm{Im}\sum_j\left[g_jc_j^*c_{j+1}-\tfrac12(b_jc_{j+1}+d_jc_j^*)^2\right].$$

The factor $L=Na$ appears because $F$ was multiplied by $N$. A usable solution has $F_1=0$ for all $c_j$ and $F_2>0$ for every non-zero set $c_j$. The smallest value of $NF_2$ at $\sum_j|c_j|^2=1$ will be called the stiffness. It is an energy, and the minimum is lost when it reaches zero.

### Flat bands

Consider a lower orbital at the origin of each cell and an upper orbital displaced from it by $\tau a$, with no hopping and no dipole matrix element between them. Then $b_j=d_j=0$ and $h_j^{uv}=0$, so the zero-field state remains stationary at every field. The energy difference is $E_g$ at every $k$. The displacement of the upper orbital gives $g_j=e^{-2\pi i\tau/N}$.

The coefficients of $F_2$ no longer depend on $j$, so a Fourier expansion diagonalizes it:

$$c_j=\sum_mC_me^{-2\pi ijm/N}.$$

The component $C_m$ puts electron amplitude into the upper orbital $m$ cells away. Orthogonality of the exponentials gives

$$\sum_j|c_j|^2=N\sum_m|C_m|^2,\qquad
\sum_jc_j^*c_{j+1}=N\sum_m|C_m|^2e^{-2\pi im/N}.$$

Multiplying the second sum by $g_j$ and taking minus its imaginary part turns the exponential into a positive sine:

$$F_2=\sum_m|C_m|^2\left[E_g+\frac{\mathcal E L}{2\pi}\sin\frac{2\pi(m+\tau)}N\right].$$

For $|m+\tau|\ll N$ the sine may be replaced by its argument, and the field term becomes $\mathcal E(m+\tau)a$, the ordinary energy of a displaced electron. Negative displacements lower the energy, as they should for a negative charge. At larger distances the discretized phase behaves differently: its effective displacement saturates at $L/2\pi$ and then decreases. The full length $L$ used in part (a) is never reached.

The bracket first vanishes for the most negative sine. Changing the sign of $\tau$ merely reverses the set of displacements, and for the even $N$ and $\tau=0$ or $1/2$ used here both signs of the sine occur equally. Therefore

$$\mathcal E_c=\frac{2\pi E_g}{eNa\,s},\qquad
s=\max_m\left|\sin\frac{2\pi(m+\tau)}N\right| .$$

For $N=10$ there are two simple cases:

- With both orbitals at the same place, $\tau=0$, the best integer is $m=2$ or 3. Then $s=\sin72^\circ=0.951$, and the threshold is $2\pi/0.951=6.61$ times the rule, or about 50 MV/cm.
- With orbitals half a cell apart, $\tau=1/2$, the choice $m=2$ gives an angle of $90^\circ$ and $s=1$. The threshold is $2\pi=6.28$ times the rule, or about 47 MV/cm.

Both limits were tested by following the minimum numerically. Direct evaluation of $F$ for small trial spirals also showed no energy gain at 0.99 of each threshold and a gain at 1.01.

### Dispersive bands

Now let the two orbitals, half a cell apart, have site energies $\pm\Delta$ and alternating hoppings $t_1=1.3$ eV and $t_2=1.1$ eV. The Bloch Hamiltonian has off-diagonal element $t_1+t_2e^{-ika}$, so its eigenvalues are

$$\varepsilon_\pm(k)=\pm\sqrt{\Delta^2+t_1^2+t_2^2+2t_1t_2\cos ka}.$$

The direct gap is smallest at $ka=\pi$, where

$$\left(\frac{E_g}{2}\right)^2=\Delta^2+(t_1-t_2)^2 .$$

A 3 eV gap therefore requires

$$\Delta=\sqrt{1.5^2-0.2^2}\ {\rm eV}=1.487\ {\rm eV}.$$

The bands now mix in the field, so the stationary state changes as well as its stiffness. It was followed from zero field by Newton steps built from $F_1$ and $F_2$, until no connected local minimum could be found. The chain has no inversion centre, so the direction of the field matters slightly. The values below are for the $+\Delta$ orbital at the origin and the $-\Delta$ orbital at $a/2$, joined by $t_1$, with the field along $+x$; reversing the field raises the unshifted-mesh ratios in this section by up to about 2% (5.3 instead of 5.2 for $N=10$). The period, gap and hoppings are the same in every row:

| $N$ | Rule (MV/cm) | Computed threshold (MV/cm) | Ratio |
|---:|---:|---:|---:|
| 10 | 7.5 | 39 | 5.2 |
| 20 | 3.8 | 23 | 6.3 |
| 40 | 1.9 | 12 | 6.6 |
| 80 | 0.94 | 6.1 | 6.5 |

For ten points the rule lies a factor of about five below the computed threshold. At the rule field the stiffness is 2.75 eV, compared with 3 eV at zero field, so the minimum is far from disappearing.

Between $N=20$ and 80 the threshold varies as $N^{-0.98}$, close to the expected $1/N$. The step from 10 to 20 does not follow this law: the threshold falls by a factor of 1.7 instead of 2. At the $N=10$ threshold the drop per period is $5.2\times0.30\simeq1.6$ eV, about half the gap. The cause of the departure has not been isolated.

The margin also depends on the bands. With $N=10$, the gap held at 3 eV and $t_1-t_2$ held at 0.2 eV, mean hoppings of 0.4, 0.8, 1.2 and 2.4 eV give ratios of 6.3, 5.8, 5.2 and 4.2. The rule is conservative in all these cases, but it is not a general lower bound. If the ten-point mesh is shifted by half a step, so that it misses the gap minimum, and the mean hopping is raised to an extreme 20 eV, the threshold falls to about 0.7 times the rule. A material whose bands are very broad compared with the gap, or which has several occupied bands, needs its own stability check.

## (c) Mesh refinement and physical lifetime

### Accuracy competes with stability

At small field, the displacement of the electron centre follows from first-order perturbation theory. The perturbation $\mathcal E x$ mixes the conduction state into the valence state with amplitude

$$c_k=-\frac{\mathcal E A_{cv}(k)}{\varepsilon_c-\varepsilon_v},\qquad
A_{cv}=i\langle u_c|\partial_ku_v\rangle,$$

where $A_{cv}$ is the interband matrix element of $x$. The resulting change of $\bar x$ is the average of $2\,\mathrm{Re}(c_kA_{cv}^*)$:

$$\delta x=-2\mathcal E\left\langle\frac{|A_{cv}|^2}{\varepsilon_c-\varepsilon_v}\right\rangle_k .$$

The electron moves against the field. With two spins and one chain per area $a^2$, the induced polarization is

$$\delta P=-\frac{2e\,\delta x}{a^3},$$

which is positive.

At 7.5 MV/cm this linear formula gives 1.54 μC/cm². The full functional gives 1.49 μC/cm² with ten points and 1.56 μC/cm² with forty. The ten-point value is thus about 4% below the forty-point value. The remaining difference of about 1% between the forty-point and linear values is mainly non-linear response: at one tenth of this field, the forty-point polarization per unit field agrees with the linear formula to about 0.2%. Because the chain is polar, part of the non-linear term is even in the field: with the field reversed the forty-point value is $-1.54$ μC/cm², almost the linear one. The forty-point mesh itself still lies about 0.3% below the value for a long chain.

The finer mesh has a price. At the same field, the stiffness falls from 2.75 eV for $N=10$ to 1.22 eV for $N=40$. The flat-band expression with $s\simeq1$ explains the size of this fall. The drop across the ring is $E_g$ in the first case and $4E_g$ in the second, giving

$$E_g\left(1-\frac1{2\pi}\right)\simeq2.5\ {\rm eV},\qquad
E_g\left(1-\frac4{2\pi}\right)\simeq1.1\ {\rm eV}.$$

For $N=80$ the computed threshold, 6.1 MV/cm, is already below 7.5 MV/cm. The connected minimum no longer exists there. Convergence at fixed field therefore cannot be pursued by increasing $N$ without limit: the mesh must be fine enough for the polarization and coarse enough to keep the state.

### Numerical stability is not a lifetime

A local minimum of $F$ says nothing directly about how long an electron stays in the valence band. In a real field it can tunnel across the gap. Inside the gap, put $k=\pi/a+i\kappa$, which changes $\cos ka$ into $-\cosh\kappa a$. The band equation then gives

$$\cosh\kappa a=1+\frac{(E_g/2)^2-\varepsilon^2}{2t_1t_2}.$$

The wave amplitude decays as $\exp(-\int\kappa\,dx)$, so the probability contains twice this exponent. Along the tilted bands $|d\varepsilon|=\mathcal E\,dx$, and the probability per Bloch cycle is approximately

$$P=\exp\left[-\frac2{\mathcal E}\int_{-E_g/2}^{E_g/2}\kappa(\varepsilon)\,d\varepsilon\right].$$

At four times the rule field this formula gives an exponent of 4.71. Integration of the time-dependent Schrödinger equation through one Bloch cycle, starting from the zero-field valence state, gives 4.82 for the field along $+x$ and 4.75 for the reversed field. Such a one-cycle test also contains the small reversible admixture of the bands, which hides the tunnelling at weaker fields. The anticrossings of the Wannier–Stark levels are free of this admixture; near the rule field and near four times it, they give probabilities within about 10% of the formula, above or below it according to the direction of the field.

At the rule field the exponent is 18.9 and $P\simeq6\times10^{-9}$. The Bloch frequency is $e\mathcal Ea/h=7.3\times10^{13}$ s$^{-1}$. If scattering destroys the phase between successive cycles, their probabilities add, and the product is a rate of about $5\times10^5$ s$^{-1}$, or a lifetime of about 2 μs per valence electron. This is long compared with the Bloch period but short on the scale of a steady bias. It is a figure for the one-dimensional chain, where every electron passes the gap minimum in each cycle; in a three-dimensional crystal only electrons with suitable transverse momentum do so. Without scattering, the ideal two-band chain has no such steady decay: the amplitudes from successive cycles interfere, and away from resonant fields the electron remains mostly in the valence band. Doubling the band-edge mass at fixed gap, from 0.50 to 1.0 electron masses, by dividing both hoppings by $\sqrt2$, reduces the rate to about $5\times10^2$ s$^{-1}$. The lifetime is thus far more sensitive to the bands than the rule field is.

## The estimate beside a real oxide

A gap near 3 eV and a period near 0.4 nm are in the rough range of TiO$_2$, but the two-band chain is not a calculation of its bands. Two inputs can shift the estimate appreciably. The relevant gap is that of the electronic-structure method used: if it gives 2 eV instead of 3 eV, the rule falls to 5.0 MV/cm. For a field along a longer axis of roughly 0.95 nm, with ten points and a 3 eV gap retained, it falls to 3.2 MV/cm. A practical oxide film may break down at roughly 1 MV/cm, which is well below the original estimate. Real films depart from the perfect crystal assumed here through defects, contacts and heating. Thermal excitation across the ideal gap is not the limiting effect at 300 K, since $\exp(-E_g/2k_BT)\simeq6\times10^{-26}$. Ionic relaxation, phonons and excitons are also omitted, and their effect on the threshold has not been sized.

The value $7.5\times10^8$ V/m is therefore a cautious working limit for the flat and moderately dispersive bands examined here on the stated mesh. It is neither the precise point at which the functional fails nor a breakdown field of the material.

## Calculated quantities

```
Gap: 3.00 eV
Period along field: 0.40 nm
k-points along field: 10
Ring length N a: 4.00 nm
Rule field: 7.50 MV/cm
Rule field: 7.500e+08 V/m
Rule field: 1.4585e-03 atomic units
Energy drop per period: 0.300 eV
Hoppings: 1.30, 1.10 eV
Site energies: +/- 1.4866 eV
Band-edge mass: 0.500 electron masses
Flat limit, tau=0.0: 6.607 times rule
Flat limit, tau=0.0: 49.55 MV/cm
Flat limit, tau=0.5: 6.283 times rule
Flat limit, tau=0.5: 47.12 MV/cm
Model N=10: 5.227 times rule; 39.20 MV/cm
Model N=20: 6.261 times rule; 23.48 MV/cm
Model N=40: 6.564 times rule; 12.31 MV/cm
Model N=80: 6.460 times rule; 6.06 MV/cm
Log-log slope of threshold, N=20 to 80: -0.977
Mean hopping 0.4 eV, N=10: 6.322 times rule
Mean hopping 0.8 eV, N=10: 5.802 times rule
Mean hopping 1.2 eV, N=10: 5.227 times rule
Mean hopping 2.4 eV, N=10: 4.197 times rule
Stiffness at rule field, N=10: 2.754 eV
Stiffness at same field, N=40: 1.219 eV
Induced polarization, N=10: 1.494 uC/cm2
Induced polarization, N=40: 1.560 uC/cm2
Linear-response polarization: 1.539 uC/cm2
Tunnelling exponent at rule field: 18.85
Tunnelling probability per cycle: 6.48e-09
Bloch frequency: 7.25e+13 1/s
Tunnelling rate: 4.70e+05 1/s
Tunnelling lifetime: 2.13e-06 s
Tunnelling exponent, doubled mass: 25.71
Tunnelling rate, doubled mass: 4.97e+02 1/s
Test at 4 times rule: dynamic exponent 4.748
Test at 4 times rule: formula exponent 4.713
Reduced gap: 2.00 eV
Rule with reduced gap: 5.00 MV/cm
Rough long axis: 0.95 nm
Rule along long axis: 3.16 MV/cm
Thermal energy at 300 K: 0.02585 eV
Thermal factor exp(-Eg/2kT): 6.33e-26
Rough film breakdown field: 1.0 MV/cm
Rule / rough breakdown field: 7.5
```
